How many converters should run? Reading the answer from power data

A stacked image sensor has its pixels on one tier and a bank of identical analogue-to-digital converters on another. The sensor is always on: it reads 2 × 10⁶ pixels per frame at 5 frames per second. The total pixel rate, taken as known without error, is therefore R = 1.00 × 10⁷ conversions per second. Any number n of converters can be switched on. Those switched off draw no power, and those switched on share the work equally, so each runs at f = R/n. The model uses this rate even where n does not divide the pixel count.

One converter running at rate f is modelled as drawing

p(f) = P₀ + E f + a f².

Here P₀ is its static power, E an energy per conversion, and a the coefficient of the part that rises with the square of the rate. All three are positive, independent of n and unknown. Your task is to find them from the total power, then find the best n and the uncertainty of every answer.

THE DATA

These values are made for the exercise and rounded to whole microwatts. The pixel rate is R throughout.

Converters on | Total power in µW
n₁ = 25 | P₁ = 756
n₂ = 100 | P₂ = 439
n₃ = 400 | P₃ = 643
n₄ = 200 | P₄ = 475

Each power has a standard uncertainty σ = 2 µW, rounding included, and the four errors are independent. Keep the fourth row aside: three rows fix three parameters, and the fourth then tests the model.

STEP 1. WHAT SHAPE SHOULD THE DATA HAVE?

Pause and predict: multiply p(R/n) by n. Which of the three terms grows with n, which falls, and which stays put?

Answer:

P(n) = n P₀ + E R + a R²/n.

The static part grows, the quadratic part falls, and the linear part does not depend on n. The derivative with respect to n, treated as continuous, is

dP/dn = P₀ − a R²/n².

It vanishes at

nₘ = R √(a/P₀).

The second derivative, (2/n³)aR², is positive, so this is the minimum. There the static and quadratic parts are equal, each being R√(aP₀), and the least power is

Pₘ = R [E + 2√(aP₀)].

So we need P₀ and a to locate the minimum, and E as well to know its depth.

STEP 2. UNMIX THE THREE PARTS

The first three counts form a geometric sequence with ratio k = n₂/n₁ = n₃/n₂ = 4. Name the three parts of the power at the middle count:

u = n₂P₀, B = E R, v = a R²/n₂.

The three readings then obey

P₁ = u/k + B + k v
P₂ = u + B + v
P₃ = k u + B + v/k.

Pause and predict: which simple operation removes B?

Answer: subtract the middle reading. With D₁ = P₁ − P₂ and D₃ = P₃ − P₂,

D₁ = (k − 1)(v − u/k)
D₃ = (k − 1)(u − v/k).

To remove v, form kD₃ + D₁. The v terms cancel and leave (k − 1)(k − 1/k)u, which is (k − 1)²(k + 1)u/k. Exchanging the roles of D₁ and D₃ isolates v. With A = (k − 1)²(k + 1),

u = k(kD₃ + D₁)/A
v = k(kD₁ + D₃)/A
B = P₂ − u − v.

The data give D₁ = 317 µW and D₃ = 204 µW, and hence

u = 100.7 µW, v = 130.8 µW, B = 207.4 µW.

Dividing out the known counts and rates gives the parameters:

P₀ = u/n₂ = 1.007 µW
E = B/R = 20.7 pJ
a = n₂v/R² = 130.8 pW ms².

STEP 3. FIND THE BEST COUNT

Pause and predict: v exceeds u at the middle count. Does the minimum lie above or below n₂?

Answer: above. When the falling part is the larger one, dP/dn is negative and adding converters still pays. Quantitatively, v/u = aR²/(n₂²P₀) = (nₘ/n₂)², so

nₘ = n₂ √(v/u) = n₂ √[(kD₁ + D₃)/(kD₃ + D₁)] = 114.0.

The least power is

Pₘ = B + 2√(uv) = 437.0 µW,

and each converter then runs at R/nₘ = 87.7 conversions per millisecond.

A count must be an integer. Going from n to n + 1 changes the power by P₀ − aR²/[n(n + 1)]. This is negative as long as n(n + 1) < nₘ². The best integer is thus the smallest n for which n(n + 1) ≥ nₘ², here n = 114.

STEP 4. CARRY THE ERRORS INTO THE PARAMETERS

Let δP₁, δP₂ and δP₃ be small errors in the readings. The formulas for u and v are linear, so

δu = (k/A)[δP₁ − (k + 1)δP₂ + kδP₃]
δv = (k/A)[kδP₁ − (k + 1)δP₂ + δP₃].

Independent errors add in squares. Both lines contain the same three squared weights, hence

σᵤ = σᵥ = σ(k/A)√[1 + k² + (k + 1)²] = 1.15 µW.

For B, use u + v = η(D₁ + D₃) with η = k/(k − 1)². Then δB = (1 + 2η)δP₂ − η(δP₁ + δP₃), and

σ_B = σ√[(1 + 2η)² + 2η²] = 3.98 µW.

The parameters with their standard uncertainties are

P₀ = 1.007 ± 0.012 µW
E = 20.7 ± 0.4 pJ
a = 130.8 ± 1.2 pW ms².

STEP 5. TEST THE MODEL WITH THE FOURTH ROW

At a count n = x n₂ the reconstructed curve is

P(xn₂) = xu + B + v/x = P₂ + (x − 1)u + (1/x − 1)v.

Inserting u and v turns this into a weighted sum T₁P₁ + T₂P₂ + T₃P₃, with

T₁ = (k/A)[(x − 1) + k(1/x − 1)]
T₂ = 1 − [k(k + 1)/A](x + 1/x − 2)
T₃ = (k/A)[k(x − 1) + (1/x − 1)].

Pause and predict: what must the three weights add up to?

Answer: one. If every reading rises by the same amount, u and v stay fixed and the whole curve rises by that amount.

For the fourth row x = n₄/n₂ = 2, and the predicted power is 474.3 µW. The reading minus the prediction is 0.7 µW. Its standard uncertainty combines the error of the new reading with that of the prediction:

σ√(1 + T₁² + T₂² + T₃²) = 2.6 µW.

The difference is smaller than this uncertainty, so the fourth row is consistent with the model.

STEP 6. CARRY THE ERRORS INTO THE OPTIMUM

Take the logarithm of nₘ = n₂√(v/u) and differentiate. To first order in the errors,

δnₘ/nₘ = ½(δv/v − δu/u).

The errors δu and δv come from the same readings, so they are not independent. Collect the weight of each reading before squaring:

w₁ = ½(k/A)(k/v − 1/u)
w₂ = ½[k(k + 1)/A](1/u − 1/v)
w₃ = ½(k/A)(1/v − k/u).

Then σₙ = nₘσ√(w₁² + w₂² + w₃²), which gives

nₘ = 114.0 ± 0.4.

Both ends of this interval select the same best integer, 114.

Now the least power. Pause and predict: σ_B is 4.0 µW, and Pₘ contains B. Must Pₘ be at least as uncertain as B?

Answer: no. Differentiate Pₘ = B + 2√(uv), using δB = δP₂ − δu − δv and writing s = nₘ/n₂ = √(v/u):

δPₘ = δP₂ + (s − 1)δu + (1/s − 1)δv.

This is the error of the reconstructed curve at the fixed position x = s. The shift of the minimum does not enter at first order, because the curve is flat there. The weights T₁, T₂ and T₃ of Step 5, taken at x = s, therefore apply again:

Pₘ = 437.0 ± 2.0 µW.

If you had treated B, u and v as independent, you would have found 4.3 µW for the uncertainty, more than twice the correct value. The errors of B largely cancel against those of u and v.

STEP 7. WHAT DOES A WRONG COUNT COST?

Subtract Pₘ from P(n) and complete the square:

P(n) − Pₘ = P₀(n − nₘ)²/n.

With n₂ converters the excess is 1.97 µW. If the chosen count exceeds the true optimum by one standard uncertainty σₙ, the excess near nₘ is about P₀σₙ²/nₘ = 1.4 nW.

Pause and predict: suppose the power meter has an error shared by all readings. What happens to nₘ if it is a constant offset c, and what if it is a scale factor 1 + ε?

Answer: nₘ is unchanged in both cases. An offset cancels in D₁ and D₃. It enters B, shifts E by c/R and shifts Pₘ by c. The fourth row cannot reveal it, since reading and prediction shift together. A scale factor multiplies D₁ and D₃ alike and cancels in their ratio, while P₀, E, a and Pₘ are all multiplied by 1 + ε.

STEP 8. CHANGE THE FRAME RATE

Let the pixel rate become qR, with P₀, E and a unchanged and n still treated as continuous.

Pause and predict: how do the best count and the least power change?

Answer: both are multiplied by q. The best rate per converter, √(P₀/a), does not contain R, so a larger load calls for more converters at the same speed. If the count stays at the old nₘ instead, the power is

qER + (1 + q²)R√(aP₀),

which exceeds the new minimum by (q − 1)²R√(aP₀).

For a doubled frame rate the re-optimised bank draws 874 µW. The unchanged bank draws 989 µW. The least power grows linearly with pixel rate because the number of converters grows with it.